**Numerical test of the macrospin energy-loss law**

For a unit moment direction $\mathbf m$, magnetic moment $\mu$, gyromagnetic ratio $\gamma$, damping $\alpha$ and effective field $\mathbf B$, the Gilbert equation with static energy gives $dE/dt=-(\alpha\mu/\gamma)|\dot{\mathbf m}|^2=-\alpha\gamma\mu|\mathbf m\times\mathbf B|^2/(1+\alpha^2)$. The program solves the implicit equation for an energy without symmetry and asserts that finite-difference energy rates agree with both forms; the largest error is $1.1\times10^{-8}$ in the test units. It also asserts that the energy falls for positive damping, is conserved for zero damping and rises for negative damping, and that a damped trajectory comes to rest. The extended balance is tested with a time-dependent energy and with a spin torque, and in both cases the energy rises at some times. For a 30 nm memory layer released at 60°, the output shows a relaxation time of 1.42 ns and a loss power that peaks at 0.47 eV/ns while the energy keeps falling. Further assertions cover the spin-torque threshold and the growth rate of non-uniform motion in a two-spin model. A stochastic ensemble started at the energy minimum is still warming up when it is sampled, after half a relaxation time: its mean energy is then 0.629 $k_BT$, against $(1-e^{-1})k_BT=0.632\,k_BT$ expected at that time. The equilibrium mean would be about $k_BT$.

## Program and output

```python
"""Energy loss of a macrospin obeying the Gilbert equation
    dm/dt = -gamma m x B + alpha m x dm/dt,   B = -(1/mu) dE/dm.
Result under test, for an energy E(m) without explicit time dependence:
    dE/dt = -(alpha mu/gamma)|dm/dt|^2
          = -alpha gamma mu/(1+alpha^2) |m x B|^2  <= 0 for alpha > 0.
m: unit moment direction; mu: magnetic moment; B: effective field (T);
gamma: positive gyromagnetic ratio; alpha: scalar damping constant;
a, p: strength (T) and direction of a spin torque -gamma a m x (m x p).
General tests use arbitrary consistent units; the example uses ns, T, eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.special import jnp_zeros

EYE = np.eye(3)
ZHAT = EYE[2]
STEP = 1e-30  # complex-step derivative: no subtraction error


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def field(energy, m, t, mu):
    grad = [np.imag(energy(m + 1j * STEP * e, t)) / STEP for e in EYE]
    return -np.array(grad) / mu


def velocity(m, t, energy, alpha, gamma, mu, a=0.0, p=ZHAT):
    """Solve the implicit Gilbert equation for dm/dt."""
    M = cross_matrix(m)
    torque = -gamma * (M @ field(energy, m, t, mu))
    if a != 0.0:
        torque = torque - gamma * a * (M @ (M @ p))
    return np.linalg.solve(EYE - alpha * M, torque)


def simulate(m0, t_end, *model):
    run = solve_ivp(lambda t, m: velocity(m, t, *model), (0, t_end), m0,
                    method="DOP853", rtol=1e-11, atol=1e-12,
                    dense_output=True)
    assert run.success
    return run.sol


def slope(f, t, d=0.005):
    """Fourth-order finite difference of f at t."""
    return (8 * (f(t + d) - f(t - d)) - f(t + 2 * d) + f(t - 2 * d)) / (12 * d)


# ---------- General energy without symmetry ----------
def static_energy(m, t):
    x, y, z = m
    return (0.9 * x**2 - 1.1 * z**2 + 0.35 * x * y * z
            + 0.6 * (x**2 * y**2 + y**2 * z**2 + z**2 * x**2)
            - 0.3 * x + 0.2 * y - 0.4 * z)


def normalised_energy(m, t):
    return static_energy(m / np.sqrt(m @ m), t)


def driven_energy(m, t):
    return static_energy(m, t) - 0.8 * np.cos(1.3 * t) * m[0]


rng = np.random.default_rng(7)
gam, mom = 1.7, 2.3
worst_rate = 0.0
for damping in (0.05, 0.5, 3.0):
    for _ in range(3):
        start = rng.normal(size=3)
        start /= np.linalg.norm(start)
        # The continuation of E away from the unit sphere must not matter.
        v1 = velocity(start, 0, static_energy, damping, gam, mom)
        v2 = velocity(start, 0, normalised_energy, damping, gam, mom)
        assert np.allclose(v1, v2, atol=1e-11)
        path = simulate(start, 10.0, static_energy, damping, gam, mom)
        for t in np.linspace(0.05, 9.9, 30):
            m = path(t)
            dEdt = slope(lambda s: static_energy(path(s), s), t)
            mdot = slope(path, t)
            B = field(static_energy, m, t, mom)
            gilbert = -damping * mom / gam * (mdot @ mdot)
            mxB = np.cross(m, B)
            explicit = -damping * gam * mom / (1 + damping**2) * (mxB @ mxB)
            worst_rate = max(worst_rate, abs(dEdt - gilbert),
                             abs(dEdt - explicit))
            assert abs(m @ m - 1) < 1e-7
        E = np.array([static_energy(path(t), t)
                      for t in np.linspace(0, 10, 300)])
        assert np.all(np.diff(E) < 1e-8) and E[-1] < E[0]
assert worst_rate < 1e-5

# Sign of damping: zero conserves energy, negative raises it.
start = np.array([0.48, 0.60, 0.64])
for damping in (0.0, -0.1):
    path = simulate(start, 8.0, static_energy, damping, gam, mom)
    E = np.array([static_energy(path(t), t) for t in np.linspace(0, 8, 200)])
    if damping == 0.0:
        assert np.ptp(E) < 1e-7
    else:
        assert np.all(np.diff(E) > -1e-8) and E[-1] > E[0] + 0.01

# The motion comes to rest at a stationary point.
path = simulate(start, 60.0, static_energy, 0.5, gam, mom)
final_speed = np.linalg.norm(
    velocity(path(60.0), 60.0, static_energy, 0.5, gam, mom))
assert final_speed < 1e-6

# A time-dependent energy or a spin torque can raise E; check the balance.
pol = np.array([0.6, 0.0, -0.8])
for energy, a_test in ((driven_energy, 0.0), (static_energy, 1.0)):
    path = simulate(ZHAT, 10.0, energy, 0.05, gam, mom, a_test, pol)
    rates = []
    for t in np.linspace(0.05, 9.9, 60):
        m, mdot = path(t), slope(path, t)
        rate = slope(lambda s: energy(path(s), s), t)
        explicit_t = np.imag(energy(m, t + 1j * STEP)) / STEP
        balance = (explicit_t - 0.05 * mom / gam * (mdot @ mdot)
                   + mom * a_test * (np.cross(m, pol) @ mdot))
        assert abs(rate - balance) < 1e-5
        rates.append(rate)
    assert max(rates) > 0.01

# ---------- Worked example: perpendicular memory free layer ----------
diameter, thickness = 30e-9, 1.5e-9      # m
Ms, Bk, alpha = 1.0e6, 0.4, 0.01        # A/m, T, 1
theta0, temperature = np.radians(60), 300.0
eV = const.e
gamma = const.physical_constants["electron gyromag. ratio"][0] * 1e-9
volume = np.pi * diameter**2 / 4 * thickness
mu_SI = Ms * volume
mu = mu_SI / eV                         # eV/T
barrier = mu * Bk / 2                   # eV
kT = const.k * temperature / eV         # eV
tau = (1 + alpha**2) / (alpha * gamma * Bk)  # ns


def layer_energy(m, t):
    return barrier * (1 - m[2]**2)


def tilted(angle):
    return np.array([np.sin(angle), 0.0, np.cos(angle)])


layer = (layer_energy, alpha, gamma, mu)
path = simulate(tilted(theta0), 4.0, *layer)
times = np.linspace(0, 4, 401)
angles, energies, powers = [], [], []
for t in times:
    m = path(t)
    v = velocity(m, t, *layer)
    angle = np.arctan2(np.hypot(m[0], m[1]), m[2])
    closed = np.arctan(np.tan(theta0) * np.exp(-t / tau))
    assert abs(angle - closed) < 1e-6
    turning = (m[0] * v[1] - m[1] * v[0]) / (m[0]**2 + m[1]**2)
    assert np.isclose(turning, gamma * Bk * np.cos(closed) / (1 + alpha**2),
                      rtol=1e-6)
    angles.append(angle)
    energies.append(layer_energy(m, t))
    powers.append(alpha * mu / gamma * (v @ v))
energies, powers = np.array(energies), np.array(powers)
heat = [0.0] + [simpson(powers[:100 * n + 1], x=times[:100 * n + 1])
                for n in range(1, 5)]
for n in range(5):
    assert abs(energies[0] - energies[100 * n] - heat[n]) < 1e-6
t_peak = tau * np.log(np.tan(theta0))
assert abs(times[np.argmax(powers)] - t_peak) < 0.011
peak_velocity = velocity(path(t_peak), t_peak, *layer)
peak_power = alpha * mu / gamma * (peak_velocity @ peak_velocity)
speed0 = np.linalg.norm(velocity(tilted(theta0), 0, *layer))

# Spin-torque threshold for p opposite to the easy direction.
for angle in (np.radians(1), theta0):
    threshold = alpha * Bk * np.cos(angle)
    for factor in (0.98, 1.02):
        trial = simulate(tilted(angle), 0.3, *layer, factor * threshold, -ZHAT)
        change = layer_energy(trial(0.3), 0) - layer_energy(tilted(angle), 0)
        assert change * (factor - 1) > 0
efficiency, read_current = 0.6, 10e-6   # rough values; current in A
field_per_amp = const.hbar * efficiency / (2 * const.e * mu_SI)
read_field = field_per_amp * read_current
current_axis = alpha * Bk / field_per_amp
current_start = alpha * Bk * np.cos(theta0) / field_per_amp

# Thermal noise: ensemble started at the energy minimum.
# Units gamma = mu = Bk = 1, barrier 1/2, barrier/kT = 200.
al, kT_test, dt, steps, count = 0.1, 0.5 / 200, 0.05, 101, 20000
spins = np.tile(ZHAT, (count, 1))
noise_size = np.sqrt(2 * al * kT_test / dt)


def noisy_velocity(m, noise):
    B = noise.copy()
    B[:, 2] += m[:, 2]
    mxB = np.cross(m, B)
    return -(mxB + al * np.cross(m, mxB)) / (1 + al**2)


for _ in range(steps):
    noise = noise_size * rng.normal(size=(count, 3))
    v1 = noisy_velocity(spins, noise)
    v2 = noisy_velocity(spins + dt * v1, noise)
    spins = spins + dt * (v1 + v2) / 2
    spins /= np.linalg.norm(spins, axis=1)[:, None]
mean_ratio = np.mean(0.5 * (1 - spins[:, 2]**2)) / kT_test
tau_test = (1 + al**2) / al
expected_ratio = 1 - np.exp(-2 * steps * dt / tau_test)
# Sampling error is about 0.7 percent; the effect of anharmonicity is smaller.
assert abs(mean_ratio / expected_ratio - 1) < 0.04
theta_thermal = np.arcsin(np.sqrt(kT / barrier))
t_thermal = tau * np.log(np.tan(theta0) / np.tan(theta_thermal))


# Non-uniform motion: two exchange-coupled spins, opposite deviations,
# with gamma = Bk = 1 and exchange field h of the antisymmetric mode.
def deviation(h, t_end, sample):
    def rhs(t, s):
        m1, m2 = s[:3], s[3:]
        return np.concatenate([
            -np.cross(m1, m1[2] * ZHAT + h / 2 * m2),
            -np.cross(m2, m2[2] * ZHAT + h / 2 * m1)])
    s0 = np.concatenate([tilted(theta0 + 1e-6), tilted(theta0 - 1e-6)])
    run = solve_ivp(rhs, (0, t_end), s0, method="DOP853", rtol=1e-12,
                    atol=1e-14, t_eval=sample)
    assert run.success
    return np.linalg.norm(run.y[:3] - run.y[3:], axis=0) / 2


limit = np.sin(theta0)**2
early, late = deviation(limit / 2, 20, [10, 20])
growth = np.log(late / early) / 10
assert abs(growth - np.sqrt(limit / 2 * (limit - limit / 2))) < 1e-3
assert deviation(1.2 * limit, 40, np.linspace(0, 40, 200)).max() < 1e-5
stiffness = 15e-12                      # rough exchange stiffness, J/m
wave_number = jnp_zeros(1, 1)[0] / (diameter / 2)
mode_field = 2 * stiffness * wave_number**2 / Ms

heat_capacity = 3.5e6                   # rough value, J/(m^3 K)
warming = energies[0] * eV / (heat_capacity * volume)

# ---------- Output ----------
print(f"Largest error of loss formulas (test units): {worst_rate:.1e}")
print(f"Final speed in rest test (test units): {final_speed:.1e}")
print(f"Disc diameter: {diameter*1e9:.0f} nm")
print(f"Disc thickness: {thickness*1e9:.1f} nm")
print(f"Saturation magnetization: {Ms/1e3:.0f} kA/m")
print(f"Anisotropy field Bk: {Bk:.2f} T")
print(f"Damping alpha: {alpha:.3f}")
print(f"Release angle: {np.degrees(theta0):.0f} deg")
print(f"Temperature: {temperature:.0f} K")
print(f"Gyromagnetic ratio: {gamma:.3f} rad/(ns T)")
print(f"Volume: {volume*1e27:.1f} nm^3")
print(f"Magnetic moment: {mu:.4f} eV/T")
print(f"Energy barrier: {barrier:.4f} eV")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Barrier / kT: {barrier/kT:.1f}")
print(f"Relaxation time tau: {tau:.4f} ns")
for label, c in (("at release", np.cos(theta0)), ("near axis", 1.0)):
    freq = gamma * Bk * c / (2 * np.pi * (1 + alpha**2))
    print(f"Precession frequency {label}: {freq:.3f} GHz")
print(f"Speed |dm/dt| at release: {speed0:.3f} 1/ns")
print(f"Loss power at release: {powers[0]:.4f} eV/ns")
print(f"Loss power at release, converted: {powers[0]*eV*1e21:.2f} pW")
print("t (ns) | angle (deg) | E (eV) | power (eV/ns) | heat (eV)")
for n in range(5):
    i = 100 * n
    print(f"{times[i]:.0f} | {np.degrees(angles[i]):.2f} | "
          f"{energies[i]:.4f} | {powers[i]:.4f} | {heat[n]:.4f}")
print(f"Time of peak loss power: {t_peak:.4f} ns")
print(f"Peak loss power: {peak_power:.4f} eV/ns")
print(f"Angle where E = kT: {np.degrees(theta_thermal):.2f} deg")
print(f"Time to reach that angle: {t_thermal:.3f} ns")
print(f"Noise test, mean E/kT simulated: {mean_ratio:.3f}")
print(f"Noise test, mean E/kT expected: {expected_ratio:.3f}")
print(f"Spin-torque efficiency (rough): {efficiency:.1f}")
print(f"Read current (rough): {read_current*1e6:.0f} uA")
print(f"Spin-torque field of read current: {read_field*1e3:.3f} mT")
print(f"Threshold field near axis: {alpha*Bk*1e3:.2f} mT")
print(f"Threshold field at release: {alpha*Bk*np.cos(theta0)*1e3:.2f} mT")
print(f"Threshold current near axis: {current_axis*1e6:.2f} uA")
print(f"Threshold current at release: {current_start*1e6:.2f} uA")
print(f"Exchange stiffness (rough): {stiffness*1e12:.0f} pJ/m")
print(f"Exchange field of first non-uniform mode: {mode_field:.3f} T")
print(f"Instability limit Bk sin^2 at release: {Bk*limit:.3f} T")
print(f"Heat capacity (rough): {heat_capacity/1e6:.1f} MJ/(m^3 K)")
print(f"Layer warming if all heat stays: {warming:.4f} K")
print("PASS")
```

Running it gives:

```
Largest error of loss formulas (test units): 1.1e-08
Final speed in rest test (test units): 1.2e-14
Disc diameter: 30 nm
Disc thickness: 1.5 nm
Saturation magnetization: 1000 kA/m
Anisotropy field Bk: 0.40 T
Damping alpha: 0.010
Release angle: 60 deg
Temperature: 300 K
Gyromagnetic ratio: 176.086 rad/(ns T)
Volume: 1060.3 nm^3
Magnetic moment: 6.6178 eV/T
Energy barrier: 1.3236 eV
Thermal energy kT: 0.02585 eV
Barrier / kT: 51.2
Relaxation time tau: 1.4199 ns
Precession frequency at release: 5.604 GHz
Precession frequency near axis: 11.209 GHz
Speed |dm/dt| at release: 30.497 1/ns
Loss power at release: 0.3496 eV/ns
Loss power at release, converted: 56.00 pW
t (ns) | angle (deg) | E (eV) | power (eV/ns) | heat (eV)
0 | 60.00 | 0.9927 | 0.3496 | 0.0000
1 | 40.58 | 0.5600 | 0.4551 | 0.4326
2 | 22.95 | 0.2013 | 0.2404 | 0.7914
3 | 11.83 | 0.0556 | 0.0750 | 0.9371
4 | 5.91 | 0.0140 | 0.0196 | 0.9786
Time of peak loss power: 0.7800 ns
Peak loss power: 0.4661 eV/ns
Angle where E = kT: 8.03 deg
Time to reach that angle: 3.560 ns
Noise test, mean E/kT simulated: 0.629
Noise test, mean E/kT expected: 0.632
Spin-torque efficiency (rough): 0.6
Read current (rough): 10 uA
Spin-torque field of read current: 1.862 mT
Threshold field near axis: 4.00 mT
Threshold field at release: 2.00 mT
Threshold current near axis: 21.48 uA
Threshold current at release: 10.74 uA
Exchange stiffness (rough): 15 pJ/m
Exchange field of first non-uniform mode: 0.452 T
Instability limit Bk sin^2 at release: 0.300 T
Heat capacity (rough): 3.5 MJ/(m^3 K)
Layer warming if all heat stays: 0.0429 K
PASS
```
